# Off-diagonal Sigma − vxc in G0W0: second-order shifts and nearly degenerate pairs: verification in Python

```python
"""
Result under test: off-diagonal elements of D(E) = Sigma(E) - vxc shift an
isolated quasiparticle energy only at second order,
    shift = Z_n sum_m D_nm^2 / (E_n - eps_m - D_mm(E_n)),
while a nearly degenerate pair needs the Lowdin 2x2 problem, linearized as
    E = mean + g +- sqrt((difference/2)^2 + Z_1 Z_2 b^2 + g^2),
    g = Z_1 Z_2 b b'.
eps: Kohn-Sham energies; E_n: diagonal quasiparticle energies;
Z_n = 1/(1 - dD_nn/dE); b, b': effective coupling of the pair and its slope.
eta multiplies every off-diagonal element of D (eta = 1 is the full problem).
Model: D(E) = STATIC + sum_s W_s W_s^T / (E - POLES_s), all energies in eV.
The reference energies come from one larger energy-independent matrix.
"""
import numpy as np
from scipy.optimize import brentq

STATIC = np.array([[-1.0, 0.2, 0.1, 0.1],
                   [0.2, -1.0, 0.1, 0.1],
                   [0.1, 0.1, -1.5, 0.1],
                   [0.1, 0.1, 0.1, 1.0]])
POLES = np.array([-36.0, -34.0, 14.0, 16.0, -40.0, 18.0])
W = np.array([[8.0, 1.0, 7.0, 0.0, 0.0, 0.0],
              [1.0, 5.0, 1.0, 6.0, 0.0, 0.0],
              [2.0, -1.0, 1.0, 0.0, 8.0, 0.0],
              [2.0, 1.0, 1.0, 1.0, 0.0, 7.0]])


def delta(E, order=0):
    """D(E) or its first or second energy derivative."""
    if order == 0:
        return STATIC + (W / (E - POLES)) @ W.T
    if order == 1:
        return -(W / (E - POLES)**2) @ W.T
    return 2 * (W / (E - POLES)**3) @ W.T


def reference(eps, eta=1.0, states=(0, 1, 2, 3)):
    """Quasiparticle energies from the enlarged Hermitian matrix."""
    idx = list(states)
    n = len(idx)
    x = STATIC[np.ix_(idx, idx)]
    w = W[idx]
    h = np.diag(np.array(eps)[idx] + np.diag(x))
    h = h + eta * (x - np.diag(np.diag(x)))
    blocks = [np.sqrt(eta) * w]
    for i in range(n):
        single = np.zeros_like(w)
        single[i] = np.sqrt(1 - eta) * w[i]
        blocks.append(single)
    coupling = np.hstack(blocks)
    aux = np.diag(np.tile(POLES, n + 1))
    values = np.linalg.eigvalsh(np.block([[h, coupling], [coupling.T, aux]]))
    values = values[(values > -30) & (values < 10)]
    assert len(values) == n
    return values


def diagonal_energies(eps):
    return np.array([brentq(lambda E: E - eps[n] - delta(E)[n, n],
                            -30, 10, xtol=1e-13) for n in range(4)])


def second_order(eps, e_diag):
    shifts = []
    for n, E in enumerate(e_diag):
        d = delta(E)
        z = 1 / (1 - delta(E, 1)[n, n])
        shifts.append(z * sum(d[n, m]**2 / (E - eps[m] - d[m, m])
                              for m in range(4) if m != n))
    return np.array(shifts)


def pair_matrix(eps, E, mode):
    """mode: 'pair' drops other states, 'leading' folds them in with a
    diagonal inverse, 'full' folds them in with the complete inverse."""
    h = np.diag(eps) + delta(E)
    p = h[:2, :2]
    if mode == 'pair':
        return p
    q = h[2:, 2:]
    if mode == 'leading':
        q = np.diag(np.diag(q))
    return p + h[:2, 2:] @ np.linalg.solve(E * np.eye(2) - q, h[2:, :2])


def pair_roots(eps, mode):
    return np.array([brentq(
        lambda E: E - np.linalg.eigvalsh(pair_matrix(eps, E, mode))[k],
        -15, -4.5, xtol=1e-13) for k in range(2)])


def pair_closed(eps, mode):
    """Closed-form pair energies with variable and with frozen coupling."""
    step = 1e-3

    def slope(E):
        return (pair_matrix(eps, E + step, mode)
                - pair_matrix(eps, E - step, mode)) / (2 * step)

    e = [brentq(lambda E: E - pair_matrix(eps, E, mode)[i, i],
                -15, -4.5, xtol=1e-13) for i in range(2)]
    z = [1 / (1 - slope(e[i])[i, i]) for i in range(2)]
    mean = sum(e) / 2
    b = pair_matrix(eps, mean, mode)[0, 1]
    b_slope = slope(mean)[0, 1]
    g = z[0] * z[1] * b * b_slope
    square = ((e[0] - e[1]) / 2)**2 + z[0] * z[1] * b**2
    signs = np.array([-1.0, 1.0])
    variable = mean + g + signs * np.sqrt(square + g**2)
    frozen = mean + signs * np.sqrt(square)
    return variable, frozen, e, z, b, b_slope


def row(label, values, digits=4):
    print(label + ": " + " ".join(f"{v:.{digits}f}" for v in values))


print("MODEL INPUT (states 1 to 4)")
row("eps_1, eps_3, eps_4 [eV]", [-10.0, -18.0, -2.0], 1)
for n in range(4):
    row(f"static part of D, row {n + 1} [eV]", STATIC[n], 1)
row("self-energy poles [eV]", POLES, 1)
for n in range(4):
    row(f"pole couplings of state {n + 1} [eV]", W[n], 1)

# Three positions of level 2, from well separated to nearly degenerate
for eps2 in (-6.0, -8.0, -9.1):
    eps = np.array([-10.0, eps2, -18.0, -2.0])
    e_diag = diagonal_energies(eps)
    assert np.allclose(np.sort(e_diag), reference(eps, 0.0), atol=1e-9)
    shift2 = second_order(eps, e_diag)
    exact = reference(eps)[1:3]
    pair_only = pair_closed(eps, 'pair')[0]
    closed, frozen, e_bar, z_bar, b, b_slope = pair_closed(eps, 'leading')
    leading = pair_roots(eps, 'leading')
    assert np.allclose(pair_roots(eps, 'full'), exact, atol=1e-9)
    assert np.max(abs(leading - exact)) < 5e-3   # omitted third order
    assert np.max(abs(closed - exact)) < 1e-2    # linearization as well
    # The energy variation of the coupling dominates the frozen-form error
    assert np.max(abs(frozen - leading)) > 3 * np.max(abs(closed - leading))
    print(f"CASE eps_2 = {eps2:.1f} eV")
    row(" diagonal E_1, E_2 [eV]", e_diag[:2])
    row(" second-order shifts of 1, 2 [eV]", shift2[:2])
    row(" pair-only closed form [eV]", pair_only)
    row(" folded closed form, b frozen [eV]", frozen)
    row(" folded closed form [eV]", closed)
    row(" folded 2x2, solved in E [eV]", leading)
    row(" full solution [eV]", exact)

    if eps2 == -6.0:
        # Coefficient of eta^2, with the cubic term extrapolated away
        eta = 0.02
        base = reference(eps, 0.0)
        c1 = (reference(eps, eta) - base) / eta**2
        c2 = (reference(eps, eta / 2) - base) / (eta / 2)**2
        measured = 2 * c2 - c1
        order = np.argsort(e_diag)
        assert np.allclose(measured, shift2[order], rtol=2e-3, atol=2e-5)
        linear = (reference(eps, 1e-3) - base) / 1e-3
        assert np.max(abs(linear)) < 1e-3
        row(" eta^2 coefficient, states 3,1,2,4 [eV]", measured, 5)
        row(" formula, states 3,1,2,4 [eV]", shift2[order], 5)

    if eps2 == -9.1:
        error2 = np.max(abs(np.sort((e_diag + shift2)[:2]) - exact))
        error_closed = np.max(abs(closed - exact))
        assert error2 > 10 * error_closed
        z_diag = [1 / (1 - delta(e_diag[i], 1)[i, i]) for i in range(2)]
        d12 = delta(e_diag[:2].mean())[0, 1]
        row(" diagonal Z_1, Z_2", z_diag)
        print(f" bare coupling D_12 at mean energy [eV]: {d12:.4f}")
        row(" folded Ebar_1, Ebar_2 [eV]", e_bar)
        row(" folded Zbar_1, Zbar_2", z_bar)
        print(f" folded coupling b [eV]: {b:.4f}")
        print(f" slope of b (dimensionless): {b_slope:.4f}")
        error_diag = np.max(abs(np.sort(e_diag[:2]) - exact))
        row(" largest error: diagonal, second order, closed [eV]",
            [error_diag, error2, error_closed])

# Exactly degenerate diagonal energies, states 1 and 2 alone
eps = np.array([-10.0, 0.0, -18.0, -2.0])
e0 = brentq(lambda E: E - eps[0] - delta(E)[0, 0], -30, 10, xtol=1e-13)
eps[1] = e0 - delta(e0)[1, 1]
d0, d1, d2 = (delta(e0, k) for k in range(3))
z1, z2 = 1 / (1 - d1[0, 0]), 1 / (1 - d1[1, 1])
eta = 0.1
low, high = reference(eps, eta, (0, 1))
half_formula = eta * np.sqrt(z1 * z2) * abs(d0[0, 1])
mean_formula = eta**2 * z1 * z2 * (
    d0[0, 1] * d1[0, 1]
    + d0[0, 1]**2 * (z1 * d2[0, 0] + z2 * d2[1, 1]) / 4)
half, mean_shift = (high - low) / 2, (high + low) / 2 - e0
assert abs(half / half_formula - 1) < 1e-3
assert abs(mean_shift / mean_formula - 1) < 2e-2
print(f"DEGENERATE PAIR ALONE, eta = {eta:.1f}")
row(" half splitting: matrix, formula [eV]", [half, half_formula], 6)
row(" common shift: matrix, formula [meV]",
    [1e3 * mean_shift, 1e3 * mean_formula], 5)

# Symmetry rule: G0W0 self-energy of a mirror-symmetric six-site chain
sites, nocc = 6, 3
h_chain = np.diag([0.5, 0.0, -0.3, -0.3, 0.0, 0.5])
h_chain = h_chain - 2.0 * (np.eye(sites, k=1) + np.eye(sites, k=-1))
level, phi = np.linalg.eigh(h_chain)
r = np.arange(sites)
v = 4.0 / (1 + abs(r[:, None] - r[None, :]))
rho = np.einsum('rp,rq->pqr', phi, phi)
rho_ov = rho[:nocc, nocc:].reshape(-1, sites)
gap = (level[None, nocc:] - level[:nocc, None]).ravel()
kernel = rho_ov @ v @ rho_ov.T
root_gap = np.sqrt(gap)
casida = np.diag(gap**2) + 4 * root_gap[:, None] * kernel * root_gap
omega2, vectors = np.linalg.eigh(casida)
assert omega2.min() > 0
omega = np.sqrt(omega2)
amplitude = root_gap[:, None] * vectors / np.sqrt(omega)
w_chain = np.sqrt(2) * np.einsum('pqr,rs->pqs', rho, v @ rho_ov.T @ amplitude)
side = np.where(r < nocc, 1.0, -1.0)
energy = level[nocc - 1]
denominator = energy - level[:, None] + side[:, None] * omega[None, :]
sigma = np.einsum('pms,qms,ms->pq', w_chain, w_chain, 1 / denominator)
sigma -= np.einsum('pir,rt,qit->pq', rho[:, :nocc], v, rho[:, :nocc])
density = 2 * np.sum(phi[:, :nocc]**2, axis=1)
vxc = phi.T @ np.diag(-density**(1 / 3)) @ phi
d_chain = sigma - vxc
parity = np.sign(np.sum(phi * phi[::-1], axis=0))
same = parity[:, None] == parity[None, :]
off = ~np.eye(sites, dtype=bool)
largest_same = np.max(abs(d_chain[same & off]))
largest_opposite = np.max(abs(d_chain[~same]))
assert largest_opposite < 1e-10 and largest_same > 1e-3
print("SIX-SITE CHAIN, largest off-diagonal |Sigma - vxc| at HOMO energy")
print(f" equal parity [eV]: {largest_same:.4f}")
print(f" opposite parity [eV]: {largest_opposite:.1e}")

print("success")
```

Printed output:

```
MODEL INPUT (states 1 to 4)
eps_1, eps_3, eps_4 [eV]: -10.0 -18.0 -2.0
static part of D, row 1 [eV]: -1.0 0.2 0.1 0.1
static part of D, row 2 [eV]: 0.2 -1.0 0.1 0.1
static part of D, row 3 [eV]: 0.1 0.1 -1.5 0.1
static part of D, row 4 [eV]: 0.1 0.1 0.1 1.0
self-energy poles [eV]: -36.0 -34.0 14.0 16.0 -40.0 18.0
pole couplings of state 1 [eV]: 8.0 1.0 7.0 0.0 0.0 0.0
pole couplings of state 2 [eV]: 1.0 5.0 1.0 6.0 0.0 0.0
pole couplings of state 3 [eV]: 2.0 -1.0 1.0 0.0 8.0 0.0
pole couplings of state 4 [eV]: 2.0 1.0 1.0 1.0 0.0 7.0
CASE eps_2 = -6.0 eV
 diagonal E_1, E_2 [eV]: -10.4557 -7.5905
 second-order shifts of 1, 2 [eV]: -0.0569 0.0319
 pair-only closed form [eV]: -10.5061 -7.5595
 folded closed form, b frozen [eV]: -10.4994 -7.5522
 folded closed form [eV]: -10.5083 -7.5611
 folded 2x2, solved in E [eV]: -10.5090 -7.5605
 full solution [eV]: -10.5101 -7.5605
 eta^2 coefficient, states 3,1,2,4 [eV]: -0.05314 -0.05694 0.03187 0.00630
 formula, states 3,1,2,4 [eV]: -0.05314 -0.05694 0.03187 0.00630
CASE eps_2 = -8.0 eV
 diagonal E_1, E_2 [eV]: -10.4557 -9.4056
 second-order shifts of 1, 2 [eV]: -0.1466 0.1194
 pair-only closed form [eV]: -10.5837 -9.2988
 folded closed form, b frozen [eV]: -10.5718 -9.2954
 folded closed form [eV]: -10.5815 -9.3050
 folded 2x2, solved in E [eV]: -10.5818 -9.3046
 full solution [eV]: -10.5828 -9.3046
CASE eps_2 = -9.1 eV
 diagonal E_1, E_2 [eV]: -10.4557 -10.4057
 second-order shifts of 1, 2 [eV]: -2.9734 2.9450
 pair-only closed form [eV]: -10.8274 -10.0562
 folded closed form, b frozen [eV]: -10.8079 -10.0596
 folded closed form [eV]: -10.8180 -10.0695
 folded 2x2, solved in E [eV]: -10.8180 -10.0693
 full solution [eV]: -10.8186 -10.0697
 diagonal Z_1, Z_2: 0.8462 0.9093
 bare coupling D_12 at mean energy [eV]: 0.4385
 folded Ebar_1, Ebar_2 [eV]: -10.4608 -10.4067
 folded Zbar_1, Zbar_2: 0.8410 0.9095
 folded coupling b [eV]: 0.4266
 slope of b (dimensionless): -0.0307
 largest error: diagonal, second order, closed [eV]: 0.3629 2.6105 0.0006
DEGENERATE PAIR ALONE, eta = 0.1
 half splitting: matrix, formula [eV]: 0.038535 0.038535
 common shift: matrix, formula [meV]: -0.11116 -0.11116
SIX-SITE CHAIN, largest off-diagonal |Sigma - vxc| at HOMO energy
 equal parity [eV]: 0.1458
 opposite parity [eV]: 9.7e-16
success
```
